Friedel's elastic misfit energy of a solute and its surface segregation

**Q:** When copper is grown on silver, silver atoms tend to end up on the growing surface. I am told that they are "too big" for copper. Why should size cost energy, and how would you turn that into a number?

**A:** An oversized atom inside the crystal pushes its neighbours outwards and is itself squeezed. At the surface it can bulge into the vacuum and lose some of that strain. To estimate the energy at stake, replace the solute by an elastic sphere of natural radius r_s and bulk modulus K. Remove one host atom from an infinite, isotropic, unstressed matrix of shear modulus G, leaving a hole of radius r_m. Push the sphere in and let everything relax. The misfit is

Δ = r_s − r_m.

I use linear elasticity, so |Δ| must be small compared with r_m, and I give the hole surface no energy of its own.

**Q:** You will now assume that every displacement is radial. Could a less symmetric distortion not be cheaper?

**A:** No. The linear elastic energy is a convex function of the displacement field. Take any admissible field and average it over all rotations about the centre. The average is still admissible, its energy is no higher, and it is radial. So the minimum can be sought among radial displacements u(r).

Their strains are u′ along the radius and u/r in the two transverse directions. The dilatation is θ = u′ + 2u/r. Subtracting θ/3 from each strain leaves (2/3)(u′ − u/r) along the radius and −(1/3)(u′ − u/r) twice, whose squares add to (2/3)(u′ − u/r)². The energy density, (bulk modulus)θ²/2 plus G times that sum, is in the matrix

w = K_m θ²/2 + (2/3)G(u′ − u/r)².

**Q:** That contains the matrix bulk modulus K_m, which you did not list among the ingredients.

**A:** It drops out. Use the identity

(u′ − u/r)² = (u′ + 2u/r)² − 6uu′/r − 3u²/r².

Since 2ruu′ + u² = (ru²)′, multiplying w by r² gives

r²w = (K_m + 4G/3) r²θ²/2 − 2G(ru²)′.

The last term is a total derivative. Let the hole surface move outwards by d, so u(r_m) = d. Finite energy requires both ∫u²dr and ∫r²u′²dr to be finite, which forces ru² → 0 far away. Integrating 4πr²w from r_m to infinity gives

U_m = 2π(K_m + 4G/3) ∫r²θ²dr + 8πG r_m d².

The first term cannot be negative, and it vanishes if θ = 0 everywhere. That means (r²u)′ = 0, so

u = r_m² d/r²,  U_m = 8πG r_m d².

The matrix makes room by pure shear: each shell becomes thinner as it is pushed outwards and keeps its volume. That is why K_m is absent.

**Q:** And the sphere? It should bring in a shear modulus too.

**A:** Let its surface move inwards by s, so u(r_s) = −s. With solute shear modulus G_s, the same identity, integrated from 0 to r_s, gives

U_s = 2π(K + 4G_s/3) ∫r²θ²dr − 8πG_s r_s s².

Here θ cannot vanish, because r²θ = (r²u)′ requires ∫r²θdr = −r_s² s. For a fixed integral of θ over the volume, the integral of θ² is least when θ is uniform. Hence θ = −3s/r_s, and

∫r²θ²dr = (9s²/r_s²)(r_s³/3) = 3r_s s².

Therefore

U_s = 6πK r_s s² + 8πG_s r_s s² − 8πG_s r_s s² = 6πK r_s s².

The sphere is compressed equally in all directions, and its shear modulus cancels.

**Q:** You have two energies and two displacements. What decides how the misfit is shared?

**A:** The surfaces must meet: r_m + d = r_s − s, so s = Δ − d. One unknown remains:

E(d) = 8πG r_m d² + 6πK r_s(Δ − d)².

Setting the derivative to zero,

16πG r_m d − 12πK r_s(Δ − d) = 0.

Divide by 4π and collect d:

d = 3K r_s Δ/D,  Δ − d = 4G r_m Δ/D,  D = 3K r_s + 4G r_m.

The second derivative, 16πG r_m + 12πK r_s, is positive, so this is a minimum. Substitution gives

E = [72πG K² r_m r_s² + 96πK G² r_s r_m²]Δ²/D²
= 24πKG r_m r_s Δ²(3K r_s + 4G r_m)/D².

The bracket cancels one factor of D:

E = 24πKG r_m r_s(r_s − r_m)²/(3K r_s + 4G r_m).

This is Friedel's misfit energy.

**Q:** Does it behave sensibly when one partner is much harder than the other?

**A:** If K → ∞, the solute keeps its size and E → 8πG r_m Δ². If G → ∞, the hole keeps its size and E → 6πK r_s Δ². If either modulus goes to zero, so does E. The two parts act as springs in series: the reciprocal of E is the sum of the reciprocals of the two rigid limits.

**Q:** The formula contains Δ². Would an undersized atom also be driven out?

**A:** At leading order in the misfit, yes, provided that the interface is bonded. For Δ < 0 the matrix pulls the solute outwards and the solute pulls the hole inwards, so the interface must carry tension. A loose small sphere would sit in the hole at no cost, and the formula would fail. Beyond leading order the sign of Δ can matter.

**Q:** Let me see silver in copper. Which radius do you give an atom?

**A:** I use the radius of a sphere with the volume per atom. A face-centred cubic cell of edge a holds four atoms, so 4πr³/3 = a³/4. As model inputs, not as precise measured values, I set a = 0.361 nm for copper and a = 0.409 nm for silver. These give r_m = 0.1411 nm and r_s = 0.1598 nm. The misfit is Δ = 0.01876 nm, or 13.3% of r_m. I take a rough K = 100 GPa for silver and G = 48.33 GPa for copper. Then

3K r_s = 47.9 GPa nm,  4G r_m = 27.3 GPa nm,
d = (47.9/75.2) × 0.01876 nm = 0.0120 nm.

With 1 GPa nm³ = 6.24 eV,

U_m = 8π × 48.33 × 0.1411 × 0.01196² × 6.24 eV = 0.153 eV,
U_s = 6π × 100 × 0.1598 × 0.00680² × 6.24 eV = 0.087 eV.

The sum is E = 0.24 eV, or 23 kJ/mol. The rigid-solute limit is 0.38 eV and the rigid-matrix limit 0.66 eV. Letting both partners yield brings the energy below either.

As a check that assumes neither displacement law, I minimised the radial strain energy numerically, with 5000 elements in a matrix reaching to 300 r_m. It gave 0.2399 eV. Going from 2500 to 5000 elements moved the energy by −6 × 10⁻⁷ eV, and going from an outer radius of 150 r_m to 300 r_m moved it by 1 × 10⁻⁷ eV.

**Q:** How badly does an error in K hurt you? One silver atom is hardly a piece of bulk silver.

**A:** At the minimum, dE/dd = 0, so a small change in K acts on E to first order through its explicit appearance in U_s. Thus

∂lnE/∂lnK = U_s/E = 0.36,  ∂lnE/∂lnG = U_m/E = 0.64.

To first order, a 10% error in K therefore moves E by 3.6%, with G and the radii held fixed. The matrix modulus matters more here.

**Q:** I computed the contact pressure from each side. The matrix gives 4Gd/r_m = 16.4 GPa, the solute 3K(Δ − d)/r_s = 12.8 GPa. Your interface is not in equilibrium.

**A:** The minimum balances total radial forces, each computed on its own undeformed surface:

4πr_m²(4Gd/r_m) = 4πr_s²[3K(Δ − d)/r_s].

This is the stationarity condition again. The pressures differ by a factor of (r_s/r_m)² = 1.28, which tends to one for small misfit. The discrepancy shows that 13.3% is a large misfit for linear theory. For the same reason, the distinction between r_m and r_s in the prefactor of E is a convention beyond leading order. Using r_m for both radii in the prefactor gives 0.229 eV and using r_s for both gives 0.259 eV, against 0.240 eV above.

To size the effect, I replaced the sphere by a Murnaghan solid whose bulk modulus rises with pressure at a rough rate of 6. For the matrix I used a logarithmic-strain energy and a volume-preserving displacement. The minimum rose to 0.265 eV, 10% above the linear value. This is an estimate from one finite-strain model, not a bound. Other matrix laws with the same linear limit give smaller rises: 0.260 eV for a neo-Hookean energy and 0.254 eV for an energy quadratic in the Green strain, the latter falling to 0.246 eV when the matrix is allowed to change volume.

**Q:** Copper is not isotropic either. Where did 48.33 GPa come from?

**A:** It is the mean of two moduli that bracket the cubic answer within linear elasticity. Rough constants for copper are C11 = 170, C12 = 120 and C44 = 75 GPa.

For the upper bound, use the isotropic displacement as a trial field. Its strain is g(δ_ij − 3n_i n_j), where n is the radial direction and g = r_m² d/r³. The cubic energy density for a strain e_ij without dilatation is

(C11 − C12)Σe_ii²/2 + 2C44 Σ_{i<j} e_ij².

Over all directions, n_i⁴ averages to 1/5 and n_i²n_j² to 1/15. The two sums therefore average to 12g²/5 and 9g²/5. Equating the mean density to the isotropic value 6Gg² gives the Voigt modulus

G_V = (C11 − C12 + 3C44)/5 = 55 GPa.

A trial displacement cannot give less than the minimum, so G_V gives an upper bound.

For the lower bound, take the isotropic stress field produced by a pressure p in the hole, h(δ_ij − 3n_i n_j) with h = p r_m³/(2r³). For any strain, the energy density is at least stress times strain minus the energy density w_c stored by that stress acting alone; the difference is a non-negative quadratic form. The same averages give

w_c = h²[(6/5)/(C11 − C12) + (9/10)/C44] = 3h²/(2G_R),

which defines the Reuss modulus,

G_R = 5(C11 − C12)C44/[4C44 + 3(C11 − C12)] = 41.7 GPa.

Integrated over the matrix, with d now the mean outward displacement of the hole surface,

U_m ≥ 4πr_m² p d − πp²r_m³/(2G_R).

The best choice, p = 4G_R d/r_m, gives U_m ≥ 8πG_R r_m d². A uniform trial pressure in the solute likewise gives U_s ≥ 6πK r_s s², with s its mean inward displacement. Since d + s = Δ still holds for the means, Friedel's formula with G_R is a lower bound. For these constants E lies between 0.218 and 0.260 eV.

**Q:** All this is for an infinite crystal. Segregation happens at a surface. Does the atom start to feel relief several layers down?

**A:** Only weakly, in this continuum model. Far from the solute, its field is that of a point source of strength B = r_m² d. Put it at depth h below a free plane z = 0, with the crystal at z > 0. The direct displacement is the gradient of −B/R₁, where R₁ is the distance from the source. Let M = −B/R₂, where R₂ is the distance from the mirror point above the surface. Write the additional field, with harmonic functions φ and ψ that decay into the crystal and ν the Poisson ratio of the matrix, as

u_im = ∇φ + z∇ψ − (3 − 4ν)ψẑ.

Its divergence is −2(1 − 2ν)∂_zψ and its Laplacian is 2∇∂_zψ, so it satisfies the equilibrium equation (1 − 2ν)∇²u + ∇(∇·u) = 0. On the plane, the direct potential has the same value and second z-derivative as M, and the opposite first derivative. Zero shear and zero normal stress then require

∂_zφ − ∂_zM − (1 − 2ν)ψ = 0,
∂_z²φ + ∂_z²M − 2(1 − ν)∂_zψ = 0.

Both left sides are harmonic and decay inside the crystal, so they vanish throughout it. Differentiating the first and subtracting it from the second gives ∂_zψ = 2∂_z²M. Hence

∇·u_im = 4(1 − 2ν)B ∂_z²(1/R₂).

On the axis R₂ = z + h, so at z = h the second derivative is 2/(2h)³ = 1/(4h³). The image dilatation at the solute is

θ_im = (1 − 2ν)B/h³.

**Q:** A dilatation is not yet an energy.

**A:** Because E is already minimal in d, its first-order change can be found at fixed d. Near the hole the angular average of the field is B′/r² + θ_im r/3. Keeping d fixed changes B′ by −θ_im r_m³/3. The pressure needed at the hole, 4GB′/r_m³ − K_mθ_im, therefore changes by −(K_m + 4G/3)θ_im. Half the force change times d is

δE = −2πB(K_m + 4G/3)θ_im.

Using K_m + 4G/3 = 2G(1 − ν)/(1 − 2ν),

δE = −4πG(1 − ν)B²/h³ = −U_m[(1 − ν)/2](r_m/h)³.

The negative sign means attraction to the surface. Place the free plane half a layer spacing above the outermost atoms of a (111) surface. The second layer then lies at h = 0.313 nm. With ν = 0.34, δE is about −0.005 eV there and −0.001 eV in the third layer. These values are for an isotropic matrix; with copper's cubic constants and a (111) surface they are nearly twice as large, about −0.009 and −0.002 eV, which is still small beside E. The formula needs h much larger than r_m, so the second-layer value is rough, and the outermost layer is beyond its reach.

**Q:** Then what may I claim for an atom that does reach the outermost layer?

**A:** Its remaining misfit energy cannot be negative, so in this model the elastic gain is at most E. Suppose all of E is released, nothing else changes, and silver is dilute in both places. Equilibrium then multiplies the silver fraction by

exp(E/kT) = exp(0.2399/0.04309) ≈ 260

at 500 K. If both moduli are 8% lower at that temperature, a rough assumption, and the radii are left unchanged, E falls by 8% to 0.221 eV, because it is proportional to a common scaling of the moduli. The factor falls to about 170. It is exponentially sensitive to E: the choice of radius in the prefactor alone moves the unsoftened value between about 200 and 410, so only its order of magnitude is meaningful. During growth, atoms may be buried before they can exchange, so neither number predicts the composition of a film.

**Q:** How close is this to real silver in copper?

**A:** The inputs are typical in size, but 0.24 eV is a model value. Half the nearest-neighbour distance, used as the radius for both metals, would lower E to 0.178 eV. I prefer the volume radius because the hole must hold the whole atomic volume, including the gaps between touching spheres.

One omission is the surface energy. Take rough values of 1.8 J/m² for copper and 1.2 J/m² for silver. If both atoms are given copper's area of 0.0564 nm² per (111) surface atom, the difference is 0.21 eV per atom. If silver is given its own area, 0.0724 nm², the difference is only 0.09 eV. Either way it favours silver at the surface, but its size depends on the area chosen. It should not simply be added to E as a prediction, since surface bonding and relaxation are not independent. The model also leaves out copper–silver bonding, the discreteness of the first neighbours and any mismatch stress in the growing film. The last can be large: in the same isotropic linear model, each 1% of equal in-plane stretch of the copper lowers the energy of a buried silver atom by about 0.04 eV. To first order this is 4πB(K_m + 4G/3)θ, where θ = 2ε(1 − 2ν)/(1 − ν) is the dilatation of a film with in-plane stretch ε and a stress-free surface. The factor 1/2 of the image energy is absent because the stretch is imposed from outside. Film orientation matters: with copper's cubic constants used to find θ, the estimate is about 0.05 eV for a (111) film and 0.02 eV for a (001) film. The value 0.24 eV therefore belongs to unstressed copper, not to a thin film stretched to match silver. The numerical output below lists the main inputs and results.

Computed values

```
Silver in copper; material inputs are rough
copper lattice constant: 0.361 nm
silver lattice constant: 0.409 nm
copper C11: 170 GPa
copper C12: 120 GPa
copper C44: 75 GPa
silver bulk modulus K: 100 GPa
silver pressure derivative of K: 6
hole radius r_m: 0.1411 nm
solute radius r_s: 0.1598 nm
radius difference: 0.01876 nm
relative misfit (r_s-r_m)/r_m: 13.3 %
copper bulk modulus: 136.7 GPa
Voigt shear modulus: 55 GPa
Reuss shear modulus: 41.67 GPa
mean shear modulus G: 48.33 GPa
copper Poisson ratio: 0.3418
hole displacement d: 0.01196 nm
final interface radius: 0.153 nm
matrix energy: 0.1529 eV
solute energy: 0.08699 eV
misfit energy E: 0.2399 eV
misfit energy E, converted: 23.15 kJ/mol
matrix share, also dlnE/dlnG: 0.6374
solute share, also dlnE/dlnK: 0.3626
pressure on hole reference surface: 16.39 GPa
pressure on solute reference surface: 12.77 GPa
rigid-solute limit: 0.3764 eV
rigid-matrix limit: 0.6617 eV
finite-element energy: 0.239909 eV
shift on doubling matrix elements: -6.2e-07 eV
shift on doubling outer radius: 1.1e-07 eV
largest finite-element relative error: 1.1e-06
cubic-matrix lower bound: 0.2177 eV
cubic-matrix upper bound: 0.26 eV
finite-strain estimate: 0.2647 eV
finite-strain change: 10.3 %
energy with half-neighbour radii: 0.1776 eV
assumed thermal loss of moduli: 8 %
energy with softened moduli: 0.2207 eV
(111) layer spacing: 0.2084 nm
second-layer depth: 0.3126 nm
second-layer image shift: -0.00462 eV
third-layer depth: 0.5211 nm
third-layer image shift: -0.000999 eV
copper surface energy: 1.8 J/m^2
silver surface energy: 1.2 J/m^2
area per copper surface atom: 0.05643 nm^2
neglected surface-energy gain: 0.211 eV
growth temperature: 500 K
thermal energy kT: 0.04309 eV
equilibrium enrichment, full release of E: 262
enrichment with softened moduli: 168
```
